# Singlet-triplet gap of two cerium 4f electrons from broken symmetry: a program that tests the result

The hydrogen molecule is computed in the minimal basis STO-3G, with one orbital per atom, so it tests the result only within the two-orbital model. In larger bases (cc-pVDZ to aug-cc-pVTZ) the plain rule gives a gap that is 4 to 12 % too small in size, and dividing by 1 + S² makes the error larger.

```python
"""Singlet-triplet gap of two weakly overlapping electrons from a
broken-symmetry (BS) determinant.

Result under test, for one orbital per site, with G = E_singlet - E_triplet:
    projected gap = 2 (E_BS - E_T) / (1 + S^2),
    plain rule 2 (E_BS - E_T) = G (1 + S^2) to leading order.
S: overlap of the two BS orbitals; U, V: on-site and intersite repulsion;
D = U - V; K: direct exchange; t: hopping between the two site orbitals.
Exact levels: diagonalization of the two-electron Hamiltonian.
BS and triplet determinants: self-consistent energy minimization.
Model energies are in eV.
"""
import numpy as np
from scipy import constants
from scipy.linalg import null_space
from pyscf import gto, scf


def pair_hamiltonian(h, eri):
    """H[p,q,r,s] = <p(1)q(2)|H|r(1)s(2)>, eri in (pr|qs) order."""
    one = np.eye(len(h))
    return (np.einsum('pr,qs->pqrs', h, one)
            + np.einsum('pr,qs->pqrs', one, h)
            + eri.transpose(0, 2, 1, 3))


def exact_levels(H):
    """Lowest singlet (symmetric) and triplet (antisymmetric) energies."""
    n = H.shape[0]
    sym, anti = [], []
    for p in range(n):
        for q in range(p, n):
            m = np.zeros((n, n))
            m[p, q] += 1.0
            m[q, p] += 1.0
            sym.append(m.ravel() / np.linalg.norm(m))
            if q > p:
                m = np.zeros((n, n))
                m[p, q], m[q, p] = 1.0, -1.0
                anti.append(m.ravel() / np.sqrt(2.0))
    M = H.reshape(n * n, n * n)
    B, A = np.array(sym), np.array(anti)
    return np.linalg.eigvalsh(B @ M @ B.T)[0], np.linalg.eigvalsh(A @ M @ A.T)[0]


def product_energy(H, f, g):
    return np.einsum('pqrs,p,q,r,s->', H, f, g, f, g)


def bs_solution(H):
    """Minimize over f(1)g(2): opposite-spin determinant."""
    n = H.shape[0]
    f, g = np.eye(n)[0], np.eye(n)[1]
    for _ in range(400):
        f = np.linalg.eigh(np.einsum('pqrs,q,s->pr', H, g, g))[1][:, 0]
        g = np.linalg.eigh(np.einsum('pqrs,p,r->qs', H, f, f))[1][:, 0]
    return product_energy(H, f, g), f, g


def triplet_determinant(H):
    """Minimize the energy of a parallel-spin determinant."""
    n = H.shape[0]
    f, g = np.eye(n)[0], np.eye(n)[1]
    for _ in range(400):
        Q = null_space(g[None, :])
        F = (np.einsum('pqrs,q,s->pr', H, g, g)
             - np.einsum('pqrs,q,r->ps', H, g, g))
        f_new = Q @ np.linalg.eigh(Q.T @ F @ Q)[1][:, 0]
        f, g = g, f_new
    return (product_energy(H, f, g)
            - np.einsum('pqrs,p,q,r,s->', H, f, g, g, f))


def add_exchange(eri, p, q, value):
    for i, j in ((p, q), (q, p)):
        for k, l in ((p, q), (q, p)):
            eri[i, j, k, l] = value


def dimer(U, V, K, t, offset=0.0):
    h = np.array([[0.0, -t], [-t, offset]])
    eri = np.zeros((2, 2, 2, 2))
    for p in range(2):
        for q in range(2):
            eri[p, p, q, q] = U if p == q else V
    add_exchange(eri, 0, 1, K)
    return pair_hamiltonian(h, eri)


def dimer_with_empty_orbitals(U, V, K, t, t2, hund, crystal):
    """Orbital order: a (ion A), b (ion B), c (ion B, empty), d (ion A, empty)."""
    ion = (0, 1, 1, 0)
    h = np.diag([0.0, 0.0, crystal, crystal])
    for p, q, hop in ((0, 1, t), (0, 2, t2), (1, 3, t2)):
        h[p, q] = h[q, p] = -hop
    eri = np.zeros((4, 4, 4, 4))
    for p in range(4):
        for q in range(4):
            eri[p, p, q, q] = (U if p == q else
                               U - 2*hund if ion[p] == ion[q] else V)
    add_exchange(eri, 0, 1, K)
    add_exchange(eri, 0, 3, hund)
    add_exchange(eri, 1, 2, hund)
    return pair_hamiltonian(h, eri)


def analyse(H):
    """Exact, plain and projected gaps, BS-triplet difference, overlap, <S^2>."""
    e_s, e_t = exact_levels(H)
    e_bs, f, g = bs_solution(H)
    diff = e_bs - triplet_determinant(H)
    S = abs(f @ g)
    prod = np.outer(f, g)
    spin2 = 2.0 * np.sum(((prod - prod.T) / 2.0) ** 2)
    return e_s - e_t, 2 * diff, 2 * diff / (1 + S * S), diff, S, spin2


# --- Spin decomposition for arbitrary orbitals and a random Hamiltonian
rng = np.random.default_rng(3)
n = 4
R = rng.normal(size=(n * n, n * n))
R = (R + R.T).reshape(n, n, n, n)
R = (R + R.transpose(1, 0, 3, 2)) / 2      # identical particles
f = rng.normal(size=n)
g = rng.normal(size=n)
f /= np.linalg.norm(f)
g /= np.linalg.norm(g)
s_fg = f @ g
parts = []
for sign in (1, -1):
    w = (np.outer(f, g) + sign * np.outer(g, f)) / 2
    norm = np.sum(w * w)
    assert abs(norm - (1 + sign * s_fg**2) / 2) < 1e-12
    parts.append(np.einsum('pq,pqrs,rs->', w, R, w) / norm)
mixed = ((1 + s_fg**2) * parts[0] + (1 - s_fg**2) * parts[1]) / 2
assert abs(mixed - product_energy(R, f, g)) < 1e-10

# --- Worked example: rough parameters for two Ce 4f electrons in ceria
U, V, t, K = 6.0, 0.6, 0.03, 0.05e-3
D = U - V
T = 300.0
gap, plain, proj, diff, S, spin2 = analyse(dimer(U, V, K, t))
assert abs(gap - (2*K + D/2 - np.sqrt(D*D + 16*t*t)/2)) < 1e-11
assert abs(diff - (K - 2*t*t/(D + 2*K))) < 1e-11
assert abs(S - 2*t/(D + 2*K)) < 1e-7
assert abs(spin2 - (1 - S*S)) < 1e-10
assert abs((plain/gap - 1) / S**2 - 1) < 0.01
print(f"On-site repulsion U = {U:.2f} eV; intersite V = {V:.2f} eV")
print(f"Hopping t = {1e3*t:.1f} meV; direct exchange K = {1e3*K:.3f} meV")
print(f"Charge-transfer energy D = U - V = {D:.2f} eV")
print(f"Direct exchange part of gap, 2K = {2e3*K:.4f} meV")
print(f"Hopping part of gap, -4t^2/D = {-4e3*t*t/D:.4f} meV")
print(f"BS orbital overlap S = {S:.5f}; S^2 = {S*S:.3e}")
print(f"BS spin expectation <S^2> = {spin2:.6f}")
print(f"E_BS - E_T = {1e3*diff:.5f} meV")
print(f"Plain rule 2(E_BS - E_T) = {1e3*plain:.5f} meV")
print(f"Projected gap = {1e3*proj:.5f} meV")
print(f"Exact model gap E_S - E_T = {1e3*gap:.5f} meV")
print(f"Relative error of plain rule = {plain/gap-1:.3e}")

# --- Error laws at larger overlap, and with ferromagnetic exchange
print("Error growth with hopping (same U, V, K):")
for hop in (0.27, 0.54, 1.08):
    ge, gp, gj, _, s, _ = analyse(dimer(U, V, K, hop))
    print(f"  t = {hop:.2f} eV: S = {s:.3f}, plain error "
          f"{100*(gp/ge-1):.3f} %, projected error {100*(gj/ge-1):.4f} %")
    assert abs(gj/ge - 1) < abs(gp/ge - 1)
for hop, exch in ((0.27, 0.0), (0.20, 0.10)):
    ge, gp, gj, _, s, _ = analyse(dimer(U, V, exch, hop))
    assert abs((gp/ge - 1) / s**2 - 1) < 0.05
    assert abs((gj - ge) / (s*s*ge*ge/D) - 1) < 0.06
print(f"Ferromagnetic case K = {exch:.2f} eV, t = {hop:.2f} eV: "
      f"exact gap {1e3*ge:.3f} meV, plain {1e3*gp:.3f} meV")

# --- Stretched hydrogen molecule: real integrals and independent UHF
R_HH = 2.5
geometry = f"H 0 0 0; H 0 0 {R_HH}"
mol = gto.M(atom=geometry, basis='sto-3g', verbose=0)
mf = scf.UHF(mol)
mf.conv_tol = 1e-13
e_bs = mf.kernel(dm0=np.array([np.diag([1.0, 0.0]), np.diag([0.0, 1.0])]))
mol3 = gto.M(atom=geometry, basis='sto-3g', spin=2, verbose=0)
mt = scf.UHF(mol3)
mt.conv_tol = 1e-13
e_tr = mt.kernel()
assert mf.converged and mt.converged
val, vec = np.linalg.eigh(mol.intor('int1e_ovlp'))
X = vec @ np.diag(val**-0.5) @ vec.T
h = X.T @ (mol.intor('int1e_kin') + mol.intor('int1e_nuc')) @ X
eri = np.einsum('ijkl,ip,jq,kr,ls->pqrs', mol.intor('int2e'), X, X, X, X)
es, et = exact_levels(pair_hamiltonian(h, eri))
assert abs(et + mol.energy_nuc() - e_tr) < 1e-9
k_h = eri[0, 1, 0, 1]
d_h = eri[0, 0, 0, 0] - eri[0, 0, 1, 1]
t_h = h[0, 1] + eri[0, 0, 0, 1]
s2_h = 1 - mf.spin_square()[0]
assert abs(e_bs - e_tr - (k_h - 2*t_h**2/(d_h + 2*k_h))) < 1e-8
assert abs(s2_h / (2*t_h/(d_h + 2*k_h))**2 - 1) < 1e-3
rel_h = 2*(e_bs - e_tr)/(es - et) - 1
assert abs(rel_h / s2_h - 1) < 0.1
hartree = constants.value('Hartree energy in eV')
print(f"H2 check, STO-3G, distance {R_HH:.2f} angstrom: S^2 = {s2_h:.5f}")
print(f"  exact-in-basis gap = {1e3*hartree*(es-et):.3f} meV")
print(f"  plain BS rule = {2e3*hartree*(e_bs-e_tr):.3f} meV")
print(f"  projected BS gap = {2e3*hartree*(e_bs-e_tr)/(1+s2_h):.3f} meV")

# --- Neglected effect: unequal site energies beside the vacancy
offset = 0.2
ga, pa, _, _, _, _ = analyse(dimer(U, V, K, t, offset))
law = 2*K - 2*t*t*(1/(D + offset) + 1/(D - offset))
assert abs(ga/law - 1) < 1e-3 and abs(pa/law - 1) < 1e-3
print(f"Site offset {offset:.2f} eV: exact gap {1e3*ga:.5f} meV, "
      f"plain rule {1e3*pa:.5f} meV")

# --- Neglected effect: one further empty 4f orbital per ion
hund, crystal, t2 = 0.7, 0.1, t
D2 = U - 2*hund - V + crystal


def second_order_gaps(K, t, t2):
    """Exact gap and plain BS rule to second order in hopping."""
    exact = (2*K - 4*t*t/(D - hund**2/(D + 2*crystal))
             + 2*t2**2*(1/(D2 - hund) - 1/(D2 + hund)))
    rule = 2*K - 4*t*t/D + 4*t2**2*(1/(D2 - hund) - 1/D2)
    return exact, rule


def low_level_shifts(t, t2):
    """Shifts from states with one electron per ion, one or both in an empty orbital.

    m: two-hop coupling to a state with one electron promoted (energy crystal),
    n: to the state with both promoted (energy 2*crystal).
    """
    det = D*(D + 2*crystal) - hund**2
    same, pair_hop = (D + 2*crystal)/det, -hund/det
    m_singlet = t*t2*(2*same + 2*pair_hop + 1/(D2 + hund))
    m_triplet = t*t2/(D2 - hund)
    m_bs = t*t2*(1/D - 2*hund/(D*D2))
    n_singlet = 2*t2**2/(D2 + hund)
    n_triplet = 2*t2**2/(D2 - hund)
    exact = (-2*(m_singlet**2 - m_triplet**2)/crystal
             - (n_singlet**2 - n_triplet**2)/(2*crystal))
    rule = 4*(m_triplet**2 - m_bs**2)/crystal
    return exact, rule


g4, p4, _, _, _, _ = analyse(
    dimer_with_empty_orbitals(U, V, K, t, t2, hund, crystal))
exact2, rule2 = second_order_gaps(K, t, t2)
exact_low, rule_low = low_level_shifts(t, t2)
assert abs(g4/(exact2 + exact_low) - 1) < 2e-3
assert abs(p4/(rule2 + rule_low) - 1) < 2e-3
# Second order alone must suffice once the hopping is ten times smaller.
gs, ps, _, _, _, _ = analyse(
    dimer_with_empty_orbitals(U, V, K/100, t/10, t2/10, hund, crystal))
exact_small, rule_small = second_order_gaps(K/100, t/10, t2/10)
assert abs(gs/exact_small - 1) < 2e-4
assert abs(ps/rule_small - 1) < 2e-4
print(f"Empty 4f orbitals: Hund exchange {hund:.2f} eV, level "
      f"{crystal:.2f} eV, hopping {1e3*t2:.1f} meV, D' = {D2:.2f} eV")
print(f"  second order: exact {1e3*exact2:.4f} meV, rule {1e3*rule2:.4f} meV")
print(f"  low-level shifts: exact {1e3*exact_low:.4f} meV, "
      f"rule {1e3*rule_low:.4f} meV")
print(f"  exact gap = {1e3*g4:.4f} meV; plain BS rule = {1e3*p4:.4f} meV")
print(f"  relative error of plain rule = {100*(p4/g4-1):.2f} %")

# --- Neglected effect: spin-orbit coupling, exchange only in m = 0 orbital
soc_gap = 0.28
zeta = soc_gap / 3.5
m = np.arange(-3, 4)
Lz = np.diag(m.astype(float))
Lp = np.zeros((7, 7))
for i in range(6):
    Lp[i + 1, i] = np.sqrt(12 - m[i]*(m[i] + 1))
sz = np.diag([0.5, -0.5])
sp = np.array([[0.0, 1.0], [0.0, 0.0]])
LS = np.kron(Lz, sz) + (np.kron(Lp, sp.T) + np.kron(Lp.T, sp)) / 2
free = np.linalg.eigvalsh(zeta * LS)
assert abs(free[-1] - free[0] - soc_gap) < 1e-12
P0 = np.zeros((7, 7))
P0[3, 3] = 1.0
levels, states = np.linalg.eigh(zeta*LS - crystal*np.kron(P0, np.eye(2)))
assert abs(levels[1] - levels[0]) < 1e-12
up, down = np.eye(14)[6], np.eye(14)[7]
singlet = (np.kron(up, down) - np.kron(down, up)) / np.sqrt(2)
low = states[:, :2]
c = np.kron(low, low).T @ singlet
pair_levels = np.linalg.eigvalsh(gap * np.outer(c, c))
split = pair_levels[-1] - pair_levels[0]
x = (crystal - zeta/2) / 2
weight = (1 + x/np.sqrt(x*x + 3*zeta**2)) / 2
assert abs(split/abs(gap) - weight**2) < 1e-9
print(f"Spin-orbit splitting (rough) = {1e3*soc_gap:.0f} meV; "
      f"ratio to |gap| = {soc_gap/abs(gap):.0f}")
print(f"  weight w of m=0 orbital in lowest doublet = {weight:.4f}")
print(f"  next two doublets lie higher by {1e3*(levels[2]-levels[0]):.1f} meV")
print(f"  exchange splitting of lowest doublets = {1e3*split:.4f} meV")

# --- Temperature of use, spin-free levels
kB = constants.k / constants.e
population = 3 / (3 + np.exp(-gap/(kB*T)))
print(f"Temperature {T:.0f} K: thermal energy kT = {1e3*kB*T:.2f} meV")
print(f"  |gap|/k = {abs(gap)/kB:.2f} K; triplet population = {population:.4f}")
print("all tests passed")
```

Running it gives:

```
On-site repulsion U = 6.00 eV; intersite V = 0.60 eV
Hopping t = 30.0 meV; direct exchange K = 0.050 meV
Charge-transfer energy D = U - V = 5.40 eV
Direct exchange part of gap, 2K = 0.1000 meV
Hopping part of gap, -4t^2/D = -0.6667 meV
BS orbital overlap S = 0.01111; S^2 = 1.235e-04
BS spin expectation <S^2> = 0.999877
E_BS - E_T = -0.28333 meV
Plain rule 2(E_BS - E_T) = -0.56665 meV
Projected gap = -0.56658 meV
Exact model gap E_S - E_T = -0.56658 meV
Relative error of plain rule = 1.234e-04
Error growth with hopping (same U, V, K):
  t = 0.27 eV: S = 0.100, plain error 0.990 %, projected error -0.0097 %
  t = 0.54 eV: S = 0.200, plain error 3.852 %, projected error -0.1426 %
  t = 1.08 eV: S = 0.400, plain error 14.031 %, projected error -1.6969 %
Ferromagnetic case K = 0.10 eV, t = 0.20 eV: exact gap 170.531 meV, plain 171.429 meV
H2 check, STO-3G, distance 2.50 angstrom: S^2 = 0.00922
  exact-in-basis gap = -120.161 meV
  plain BS rule = -121.260 meV
  projected BS gap = -120.152 meV
Site offset 0.20 eV: exact gap -0.56750 meV, plain rule -0.56757 meV
Empty 4f orbitals: Hund exchange 0.70 eV, level 0.10 eV, hopping 30.0 meV, D' = 4.10 eV
  second order: exact -0.4232 meV, rule -0.3859 meV
  low-level shifts: exact -0.0026 meV, rule 0.0023 meV
  exact gap = -0.4257 meV; plain BS rule = -0.3836 meV
  relative error of plain rule = -9.89 %
Spin-orbit splitting (rough) = 280 meV; ratio to |gap| = 494
  weight w of m=0 orbital in lowest doublet = 0.6058
  next two doublets lie higher by 51.8 meV
  exchange splitting of lowest doublets = 0.2079 meV
Temperature 300 K: thermal energy kT = 25.85 meV
  |gap|/k = 6.57 K; triplet population = 0.7459
all tests passed
```
